# Collapse threshold of trapped attractive bosons: Gaussian ansatz and radial solution: a numerical check

```python
"""Collapse threshold of attractive bosons in a spherical harmonic trap.

Result under test: with k = N|a|/a_ho, a Gaussian ansatz has a local energy
minimum only for k < (4/5) 5^(-1/4) sqrt(pi/2) = 0.67, while nodeless radial
Gross-Pitaevskii (GP) solutions exist only up to k = 0.575.

Symbols: N atom number, a < 0 scattering length, a_ho = sqrt(hbar/(m omega)),
b = Gaussian width / a_ho, mu = chemical potential / (hbar omega).
Trap units: length a_ho, energy hbar*omega, time 1/omega.
Radial function f(r): phi = f / (sqrt(4 pi k) r), integral of f^2 dr = k.
T, V, I: kinetic, trap and interaction energy per particle.
"""
import numpy as np
from numpy.polynomial.chebyshev import chebvander
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

# ---------------------------------------------------------------- parameters
hbar = const.hbar
mass = 10 * const.atomic_mass
omega = 2 * np.pi * 100.0
a_scat = -1.0e-9
a_ho = np.sqrt(hbar / (mass * omega))
N_low, N_mid = 1500, 2000
k_low = N_low * abs(a_scat) / a_ho
k_mid = N_mid * abs(a_scat) / a_ho


# ------------------------------------------------------------ Gaussian ansatz
def gauss_energy(b, k):
    return 0.75 * (b**-2 + b**2) - k / (np.sqrt(2 * np.pi) * b**3)


def gauss_energy_quadrature(b, atoms):
    """Dimensional GP functional integrated directly, over hbar*omega."""
    g = 4 * np.pi * hbar**2 * a_scat / mass
    width = b * a_ho

    def integrand(x):
        r = x * a_ho
        phi = (np.pi * width**2) ** -0.75 * np.exp(-r**2 / (2 * width**2))
        dphi = -r / width**2 * phi
        density = (hbar**2 / (2 * mass) * dphi**2
                   + 0.5 * mass * omega**2 * r**2 * phi**2
                   + 0.5 * g * atoms * phi**4)
        return 4 * np.pi * r**2 * density * a_ho / (hbar * omega)

    return quad(integrand, 0, 12, epsabs=1e-11, epsrel=1e-11, limit=200)[0]


for b_test in (0.5, 0.8, 1.2):
    assert abs(gauss_energy_quadrature(b_test, N_low)
               - gauss_energy(b_test, k_low)) < 1e-8

b_G = 5 ** -0.25
k_G = 0.8 * b_G * np.sqrt(np.pi / 2)
b_grid = np.arange(0.4, 1.2, 2e-4)


def has_local_minimum(k):
    slope = np.diff(gauss_energy(b_grid, k))
    return bool(np.any((slope[:-1] < 0) & (slope[1:] > 0)))


k_yes, k_no = 0.3, 1.0
assert has_local_minimum(k_yes) and not has_local_minimum(k_no)
for _ in range(40):
    k_half = 0.5 * (k_yes + k_no)
    if has_local_minimum(k_half):
        k_yes = k_half
    else:
        k_no = k_half
k_G_search = k_yes
assert abs(k_G_search - k_G) < 1e-5
assert round(k_G, 2) == 0.67


def gauss_widths(k):
    """Width at the local minimum and at the barrier top."""
    def condition(b):
        return np.sqrt(np.pi / 2) * (b - b**5) - k
    return brentq(condition, b_G, 1.0), brentq(condition, 1e-6, b_G)


def gauss_curvature(b):
    return 1.5 * (5 - b**-4)


step = 1e-3
for k_test in (k_low, k_mid):
    for b_st in gauss_widths(k_test):
        e_minus, e_zero, e_plus = (gauss_energy(b_st + d, k_test)
                                   for d in (-step, 0.0, step))
        curvature_fd = (e_plus - 2 * e_zero + e_minus) / step**2
        # truncation error of the difference formula grows for narrow clouds
        assert abs(curvature_fd / gauss_curvature(b_st) - 1) < 2e-3
        assert abs((e_plus - e_minus) / (2 * step)) < 1e-3

# ------------------------------------- radial GP equation, Chebyshev + Newton
n_cheb, r_max = 80, 8.0
index = np.arange(n_cheb + 1)
x_cheb = np.cos(np.pi * index / n_cheb)
sign = (-1.0) ** index
sign[[0, -1]] *= 2
D = np.outer(sign, 1 / sign) / (x_cheb[:, None] - x_cheb[None, :]
                              + np.eye(n_cheb + 1))
D -= np.diag(D.sum(axis=1))
D *= -2 / r_max
r = r_max * (1 - x_cheb) / 2
moments = np.array([2 / (1 - j**2) if j % 2 == 0 else 0.0 for j in index])
weights = np.linalg.solve(chebvander(x_cheb, n_cheb).T, moments) * r_max / 2
D2_in = (D @ D)[1:-1, 1:-1]
r_in = r[1:-1]


def newton_solve(mu, guess):
    f = guess[1:-1].copy()
    for _ in range(50):
        residual = (-0.5 * D2_in @ f + (0.5 * r_in**2 - mu) * f
                    - f**3 / r_in**2)
        jacobian = -0.5 * D2_in + np.diag(0.5 * r_in**2 - mu
                                         - 3 * f**2 / r_in**2)
        change = np.linalg.solve(jacobian, residual)
        f -= change
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise AssertionError("Newton iteration did not converge")
    assert f.min() > -1e-7 and f.max() > 1e-2   # nodeless and nontrivial
    return np.concatenate(([0.0], f, [0.0]))


mu_scan = np.arange(1.45, -3.001, -0.05)
k_start = (1.5 - mu_scan[0]) * np.sqrt(np.pi / 2)
f_old = np.sqrt(k_start) * 2 * np.pi**-0.25 * r * np.exp(-r**2 / 2)
mu_old = mu_scan[0]
f_scan = []
for mu_value in mu_scan:
    f_old = newton_solve(mu_value, f_old
                         * np.sqrt((1.5 - mu_value) / (1.5 - mu_old)))
    mu_old = mu_value
    f_scan.append(f_old)
k_scan = np.array([weights @ f**2 for f in f_scan])
peak = int(np.argmax(k_scan))
assert 0 < peak < len(k_scan) - 1
assert np.all(np.diff(k_scan[:peak + 1]) > 0)
assert np.all(np.diff(k_scan[peak:]) < 0)


def radial_state(mu):
    near = int(np.argmin(np.abs(mu_scan - mu)))
    scale = np.sqrt((1.5 - mu) / (1.5 - mu_scan[near]))
    return newton_solve(mu, f_scan[near] * scale)


def k_of_mu(mu):
    return weights @ radial_state(mu) ** 2


best = minimize_scalar(lambda mu: -k_of_mu(mu), method="bounded",
                       bounds=(mu_scan[peak + 1], mu_scan[peak - 1]),
                       options={"xatol": 1e-8})
mu_c, k_c = best.x, -best.fun
assert round(k_c, 3) == 0.575
assert k_c < k_G


def analyse(mu):
    f = radial_state(mu)
    k = weights @ f**2
    slope = D @ f
    kinetic = 0.5 * weights @ slope**2 / k
    trap = 0.5 * weights @ (r**2 * f**2) / k
    inter = -0.5 * weights[1:-1] @ (f[1:-1]**4 / r_in**2) / k
    assert abs(kinetic + trap + 2 * inter - mu) < 1e-6
    assert abs(2 * kinetic - 2 * trap + 3 * inter) < 1e-6
    centre = slope[0]**2 / (4 * np.pi * k)
    return dict(T=kinetic, V=trap, I=inter, E=kinetic + trap + inter,
                rms=np.sqrt(2 * trap), centre=centre)


critical = analyse(mu_c)
ratio_TV = critical["T"] / critical["V"]
scaling_curvature = 10 * critical["V"] - 2 * critical["T"]


def scaled_energy(s):
    """GP energy of the critical state after uniform stretching by s."""
    f = radial_state(mu_c)
    k = weights @ f**2
    u = f / np.sqrt(k * s)
    rs = s * r
    w = s * weights
    du = (D @ u) / s
    return (0.5 * w @ du**2 + 0.5 * w @ (rs**2 * u**2)
            - 0.5 * k * w[1:-1] @ (u[1:-1]**4 / rs[1:-1]**2))


curv_fd = (scaled_energy(1.002) - 2 * scaled_energy(1.0)
           + scaled_energy(0.998)) / 0.002**2
assert abs(curv_fd - scaling_curvature) < 1e-2
assert ratio_TV < 5 and scaling_curvature > 0
b_same_rms = critical["rms"] * np.sqrt(2 / 3)
gauss_centre = (np.pi * b_same_rms**2) ** -1.5
assert critical["centre"] > gauss_centre


# ----------------------------------------------------- independent: shooting
def shoot_k(mu):
    def rhs(x, y):
        f, df, _ = y
        return [df, (x * x - 2 * mu) * f - 2 * f**3 / (x * x), f * f]

    def node(x, y):
        return y[0]

    def upturn(x, y):
        return x * y[1] - y[0]

    node.terminal, node.direction = True, -1
    upturn.terminal, upturn.direction = True, 1
    low, high, norm = 0.5, 6.0, None
    x0 = 0.01
    for _ in range(45):
        s = 0.5 * (low + high)
        c = -(mu + s * s) * s / 3
        start = [s * x0 + c * x0**3, s + 3 * c * x0**2, s * s * x0**3 / 3]
        sol = solve_ivp(rhs, (x0, 10.0), start, method="DOP853",
                        rtol=1e-10, atol=1e-12, events=(node, upturn))
        if len(sol.t_events[0]) > 0:
            high = s
        else:
            low, norm = s, sol.y[2, -1]
    return norm


k_shoot = shoot_k(mu_c)
assert abs(k_shoot - k_c) < 1e-5
assert shoot_k(mu_c + 0.1) < k_shoot and shoot_k(mu_c - 0.1) < k_shoot

# ------------------------------------- independent: imaginary-time flow
h = 0.02
x = h * np.arange(1, 400)


def flow(k, b_start, dt=0.01, max_steps=5000):
    """Energy-lowering flow from a Gaussian; stops if the radius halves."""
    u = x * np.exp(-x**2 / (2 * b_start**2))
    u /= np.sqrt(h * u @ u)

    def energy(v):
        jumps = np.diff(np.concatenate(([0.0], v, [0.0])))
        return (0.5 * jumps @ jumps / h + 0.5 * h * np.sum(x**2 * v**2)
                - 0.5 * k * h * np.sum(v**4 / x**2))

    def rms(v):
        return np.sqrt(h * np.sum(x**2 * v**2))

    rms_start, e_start = rms(u), energy(u)
    e_last = e_start
    bands = np.full((3, len(x)), -0.5 * dt / h**2)
    for count in range(1, max_steps + 1):
        bands[1] = 1 + dt * (1 / h**2 + 0.5 * x**2 - k * u**2 / x**2)
        u = solve_banded((1, 1), bands, u)
        u /= np.sqrt(h * u @ u)
        e_new = energy(u)
        assert e_new <= e_last + 1e-10      # downhill at every step
        e_last = e_new
        if rms(u) < 0.5 * rms_start:
            return True, count * dt, rms_start, rms(u), e_start, e_last
    return False, max_steps * dt, rms_start, rms(u), e_start, e_last


assert k_low < k_c < k_mid < k_G
b_low, b_low_top = gauss_widths(k_low)
b_mid, b_mid_top = gauss_widths(k_mid)
mu_low = brentq(lambda mu: k_of_mu(mu) - k_low, mu_c, 1.45, xtol=1e-10)
state_low = analyse(mu_low)
flow_low = flow(k_low, b_low)
flow_mid = flow(k_mid, b_mid)
assert not flow_low[0]
assert abs(flow_low[3] - state_low["rms"]) < 2e-3
assert abs(flow_low[5] - state_low["E"]) < 2e-3
assert flow_mid[0]
E_gauss_low = gauss_energy(b_low, k_low)
assert E_gauss_low > state_low["E"]
mu_gauss_low = 1.75 * b_low**2 - 0.25 * b_low**-2
# chemical potential = d(N * energy per particle)/dN at the relaxed width
dk = 1e-4
mu_fd = ((k_low + dk) * gauss_energy(gauss_widths(k_low + dk)[0], k_low + dk)
         - (k_low - dk) * gauss_energy(gauss_widths(k_low - dk)[0], k_low - dk)
         ) / (2 * dk)
assert abs(mu_fd - mu_gauss_low) < 1e-5
barrier_low = gauss_energy(b_low_top, k_low) - E_gauss_low
barrier_mid = gauss_energy(b_mid_top, k_mid) - gauss_energy(b_mid, k_mid)
assert barrier_low > barrier_mid > 0

# -------------------------------------------------------------------- output
print("THRESHOLDS (k = N|a|/a_ho, dimensionless)")
print(f"Gaussian critical width b_G             = {b_G:.4f} a_ho")
print(f"Gaussian threshold k_G, closed form     = {k_G:.4f}")
print(f"Gaussian threshold, minimum search      = {k_G_search:.4f}")
print(f"radial GP threshold k_c, spectral       = {k_c:.5f}")
print(f"radial GP k at same mu, shooting        = {k_shoot:.5f}")
print(f"excess of Gaussian, k_G/k_c - 1         = {100*(k_G/k_c-1):.1f} %")
print("RADIAL CURVE k(mu), mu in hbar*omega")
for mu_show in (1.4, 1.0, 0.6, 0.2, -0.5, -1.0, -3.0):
    print(f"  mu = {mu_show:5.2f}   k = {k_of_mu(mu_show):.4f}")
print("CRITICAL RADIAL STATE (energies per particle in hbar*omega)")
print(f"mu_c                                    = {mu_c:.3f}")
print(f"kinetic T                               = {critical['T']:.4f}")
print(f"trap V                                  = {critical['V']:.4f}")
print(f"interaction I                           = {critical['I']:.4f}")
print(f"T/V (pure scaling unstable above 5)     = {ratio_TV:.3f}")
print(f"scaling curvature 10V - 2T              = {scaling_curvature:.3f}")
print(f"rms radius                              = {critical['rms']:.4f} a_ho")
print(f"central |phi|^2                         = "
      f"{critical['centre']:.4f} a_ho^-3")
print(f"same, Gaussian of equal rms radius      = {gauss_centre:.4f} a_ho^-3")
print("EXAMPLE INPUT")
print(f"mass                                    = "
      f"{mass/const.atomic_mass:.0f} u")
print(f"trap frequency omega/2pi                = {omega/(2*np.pi):.0f} Hz")
print(f"scattering length a                     = {a_scat*1e9:.1f} nm")
print(f"oscillator length a_ho                  = {a_ho*1e6:.4f} um")
print(f"critical N, Gaussian                    = {k_G*a_ho/abs(a_scat):.0f}")
print(f"critical N, radial GP                   = {k_c*a_ho/abs(a_scat):.0f}")
print(f"N = {N_low}: k = {k_low:.4f} (energies in hbar*omega)")
print(f"Gaussian width at minimum, barrier top  = "
      f"{b_low:.4f}, {b_low_top:.4f} a_ho")
print(f"Gaussian barrier height per particle    = {barrier_low:.4f}")
print(f"rms radius Gaussian, radial GP          = "
      f"{np.sqrt(1.5)*b_low:.4f}, {state_low['rms']:.4f} a_ho")
print(f"rms radius radial GP                    = "
      f"{state_low['rms']*a_ho*1e6:.3f} um")
print(f"energy per particle Gaussian, radial GP = "
      f"{E_gauss_low:.4f}, {state_low['E']:.4f}")
print(f"mu Gaussian, radial GP                  = "
      f"{mu_gauss_low:.4f}, {mu_low:.4f}")
print(f"flow end: rms radius, energy            = "
      f"{flow_low[3]:.4f} a_ho, {flow_low[5]:.4f}")
print(f"N = {N_mid}: k = {k_mid:.4f} (energies in hbar*omega)")
print(f"Gaussian width at minimum, barrier top  = "
      f"{b_mid:.4f}, {b_mid_top:.4f} a_ho")
print(f"Gaussian barrier height per particle    = {barrier_mid:.5f}")
print(f"flow: rms radius start, stop            = "
      f"{flow_mid[2]:.4f}, {flow_mid[3]:.4f} a_ho")
print(f"flow: energy start, stop (not converged)= "
      f"{flow_mid[4]:.4f}, {flow_mid[5]:.4f}")
print(f"flow: imaginary time until radius halves (not converged) = {flow_mid[1]:.2f} / omega")
print("ALL CHECKS PASSED")
```

Printed output:

```
THRESHOLDS (k = N|a|/a_ho, dimensionless)
Gaussian critical width b_G             = 0.6687 a_ho
Gaussian threshold k_G, closed form     = 0.6705
Gaussian threshold, minimum search      = 0.6705
radial GP threshold k_c, spectral       = 0.57497
radial GP k at same mu, shooting        = 0.57497
excess of Gaussian, k_G/k_c - 1         = 16.6 %
RADIAL CURVE k(mu), mu in hbar*omega
  mu =  1.40   k = 0.1170
  mu =  1.00   k = 0.4343
  mu =  0.60   k = 0.5600
  mu =  0.20   k = 0.5696
  mu = -0.50   k = 0.4915
  mu = -1.00   k = 0.4326
  mu = -3.00   k = 0.2952
CRITICAL RADIAL STATE (energies per particle in hbar*omega)
mu_c                                    = 0.364
kinetic T                               = 1.5893
trap V                                  = 0.3830
interaction I                           = -0.8042
T/V (pure scaling unstable above 5)     = 4.149
scaling curvature 10V - 2T              = 0.652
rms radius                              = 0.8753 a_ho
central |phi|^2                         = 0.8440 a_ho^-3
same, Gaussian of equal rms radius      = 0.4921 a_ho^-3
EXAMPLE INPUT
mass                                    = 10 u
trap frequency omega/2pi                = 100 Hz
scattering length a                     = -1.0 nm
oscillator length a_ho                  = 3.1792 um
critical N, Gaussian                    = 2132
critical N, radial GP                   = 1828
N = 1500: k = 0.4718 (energies in hbar*omega)
Gaussian width at minimum, barrier top  = 0.8674, 0.3849 a_ho
Gaussian barrier height per particle    = 0.6000
rms radius Gaussian, radial GP          = 1.0623, 1.0442 a_ho
rms radius radial GP                    = 3.320 um
energy per particle Gaussian, radial GP = 1.2727, 1.2594
mu Gaussian, radial GP                  = 0.9843, 0.9214
flow end: rms radius, energy            = 1.0440 a_ho, 1.2592
N = 2000: k = 0.6291 (energies in hbar*omega)
Gaussian width at minimum, barrier top  = 0.7665, 0.5542 a_ho
Gaussian barrier height per particle    = 0.03795
flow: rms radius start, stop            = 0.9387, 0.4334 a_ho
flow: energy start, stop (not converged)= 1.1597, -8.6575
flow: imaginary time until radius halves (not converged) = 2.08 / omega
ALL CHECKS PASSED
```
